**Interfragment adiabatic connection for H···H: $W=-2\lambda C_6/R^6$, half repaid by monomer excitation**

For $H(\lambda)=H_A+H_B+\lambda V$, with $V$ the intermonomer Coulomb operator and one labelled electron per atom, the program solves full CI in a product of atom-centred 12s7p4d Gaussian sets and computes the interaction energy $E$, the integrand $W=\langle V\rangle$, the monomer excitation energy $X$, the Coulomb energy $U_c$ of the connected intermonomer pair density, and the electrostatic energy $E_{\rm el}$ of the relaxed densities, all in atomic units. It asserts that the iterative eigenvalue agrees with dense diagonalization, that $dE/d\lambda=W$ and $\int_0^1W\,d\lambda=E(1)$, that the linear and quadratic coefficients of $W(\lambda)$ equal $2E_2$ and $3E_3$ from perturbation sums, and that $E_2$ matches the $C_6,C_8,C_{10}$ series from Casimir–Polder quadrature, with $C_6$ compared to a Laguerre-basis value. It further asserts the response-function formula for $U_c$, the dipole moments $2C_6/3R^3$ and $-C_6/3R^3$ of the connected pair density, the extrapolated limits $-2,-2,+1,-1$ of $W,U_c,X,E$ in units of $C_6/R^6$, a decay power of $E_3$ within 0.3 of 11, the virial series for the kinetic and intramonomer potential changes to 1%, and the force against its multipole series and against $3W/R$. With an extra charge on B acting on A only, it asserts that induction enters $E_{\rm el}$ and leaves the linear term of $U_c$ unchanged. At $R=15$ bohr and $\lambda=1$ the output gives $W=-0.2723$, $X=+0.1361$, $E=-0.1362$ cm$^{-1}$ and $-X/W=0.49981$. Extrapolation from 30 and 45 bohr gives $-1.9998$, $0.9999$, $-0.9999$ and $-4.999$ for $W$, $X$, $E$ and the kinetic-energy change, in units of $C_6/R^6$. The basis has no f functions, so $C_{10}$ contains only its quadrupole–quadrupole part.

## Verification by program

```python
# Interfragment adiabatic connection H(lam) = H_A + H_B + lam*V for H...H (atomic units).
# One labelled electron per atom, full CI in a product of atom-centred 12s7p4d Gaussian
# sets, V = unexpanded intermonomer Coulomb operator. Symbols: E energy minus monomers,
# W = <V>, X = <H_A+H_B> - E_A - E_B, Uc = Coulomb energy of the connected intermonomer
# pair density, Eel = electrostatic energy of relaxed densities, En = RS energies.
# Claims: dE/dlam = W; W = E1 + 2 lam E2 + 3 lam^2 E3; Uc = -2 lam C6/R^6;
# X = +lam^2 C6/R^6; E3 ~ R^-11; dT = -5 C6/R^6; force = 3W/R; induction is not in Uc.
import numpy as np
from scipy.linalg import eigh
from scipy.special import roots_genlaguerre, eval_genlaguerre
from scipy.constants import physical_constants
from pyscf import gto

CM = physical_constants['hartree-inverse meter relationship'][0] / 100
def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b, tol)

# basis-limit C6 from p functions x^2 exp(-x/2) L_k^4(x), x = 2r
x, w = roots_genlaguerre(60, 2)
L = np.array([eval_genlaguerre(k, 4, x) for k in range(20)])
dL = np.array([0 * x if k == 0 else -eval_genlaguerre(k - 1, 5, x) for k in range(20)])
g = 2 * L + x * dL - x * L / 2
nrm = 1 / np.sqrt(0.5 * (L**2 * w * x**2).sum(1))
L, g = L * nrm[:, None], g * nrm[:, None]
ep, vp = eigh((g * w) @ g.T + 2 * (L * w) @ L.T - (L * w * x) @ L.T, 0.5 * (L * w * x**2) @ L.T)
d2 = (vp.T @ (0.25 * (L * w * x**2).sum(1)))**2 / 3
om = ep + 0.5
close(2 * (d2 / om).sum(), 4.5, 1e-9)
C6lim = 6 * (np.outer(d2, d2) / (om[:, None] + om[None, :])).sum()

# monomer eigenstates, one real-harmonic component at a time
basis = ([[0, [0.02 * 2.3**k, 1.0]] for k in range(12)] + [[1, [0.02 * 2.3**k, 1.0]] for k in range(7)]
         + [[2, [0.03 * 2.3**k, 1.0]] for k in range(4)])
atom = gto.M(atom='H 0 0 0', basis={'H': basis}, spin=1, unit='Bohr', verbose=0)
n, nb, loc = atom.nao_nr(), atom.nbas, atom.ao_loc_nr()
S, T = atom.intor('int1e_ovlp'), atom.intor('int1e_kin')
h = T + atom.intor('int1e_nuc')
C, eps, sym = np.zeros((n, n)), np.zeros(n), np.zeros(n, int)
parity = {0: [0], 1: [1, 2, 0], 2: [3, 2, 0, 1, 0]}  # 1: odd in x, 2: odd in y, 3: both
for l in range(3):
    for m in range(2 * l + 1):
        idx = np.array([loc[s] + m for s in range(nb) if atom.bas_angular(s) == l])
        eps[idx], C[np.ix_(idx, idx)] = eigh(h[np.ix_(idx, idx)], S[np.ix_(idx, idx)])
        sym[idx] = parity[l][m]
mo = lambda M: C.T @ M @ C
xm, ym, zm = [mo(M) for M in atom.intor('int1e_r')]
rr = atom.intor('int1e_rr')
qm, Tm, ex = mo(rr[8] - 0.5 * (rr[0] + rr[4])), mo(T), eps - eps[0]
t, wt = np.polynomial.legendre.leggauss(60)
fr, fw = 0.5 * (1 + t) / (1 - t), wt / (1 - t)**2
pole = ex[:, None] / (ex[:, None]**2 + fr[None, :]**2)
a1, a2 = 2 * zm[0]**2 @ pole, 2 * (qm[0, 1:]**2) @ pole[1:]
a1s, a2s = 2 * (zm[0, 1:]**2 / ex[1:]).sum(), 2 * (qm[0, 1:]**2 / ex[1:]).sum()
C6, C8, C10 = 3 / np.pi * fw @ a1**2, 15 / np.pi * fw @ (a1 * a2), 35 / np.pi * fw @ a2**2
close(C6, C6lim, 2e-3)
series = lambda R, k6, k8, k10: k6 * C6 / R**6 + k8 * C8 / R**8 + k10 * C10 / R**10

allowed = sym[:, None] == sym[None, :]
ia, ib = np.nonzero(allowed)          # product states even under both mirrors; (0,0) first
K = C[np.ix_(ia, ia)] * C[np.ix_(ib, ib)]
D = ex[ia] + ex[ib]
eqa, eqb, one = ia[:, None] == ia[None, :], ib[:, None] == ib[None, :], np.eye(len(ia))
double = (ia > 0) & (ib > 0)

def build(R):
    mol = gto.M(atom=f'H 0 0 0; H 0 0 {R}', basis={'H': basis}, unit='Bohr', verbose=0)
    eri = mol.intor('int2e', shls_slice=(0, nb, 0, nb, nb, 2 * nb, nb, 2 * nb)).reshape(n, n, n, n)
    col = np.einsum('ijk,j->ik', eri @ C[:, 0], C[:, 0])
    assert abs(col[~allowed]).max() < 1e-13
    with mol.with_rinv_origin((0, 0, R)):
        uA = mo(mol.intor('int1e_rinv')[:n, :n])
    with mol.with_rinv_origin((0, 0, 0)):
        uB = mo(mol.intor('int1e_rinv')[n:, n:])
    Vee = K.T @ eri[ia[:, None], ia[None, :], ib[:, None], ib[None, :]] @ K
    VA = one / R - uA[np.ix_(ia, ia)] * eqb
    return dict(R=R, eri=eri.reshape(n * n, n * n), uA=uA, uB=uB, Vee=Vee, VA=VA,
                V=VA - uB[np.ix_(ib, ib)] * eqa + Vee)

def solve(s, lam, q=0.0):
    V = s['V'] + q * s['VA']
    p = one[0].copy()
    for _ in range(300):
        vp_ = lam * V @ p
        new = np.r_[1.0, -vp_[1:] / (D[1:] - vp_[0])]
        done, p = abs(new - p).max() < 1e-16, new
        if done:
            break
    E = lam * V[0] @ p
    assert abs(D * p + lam * V @ p - E * p).max() < 1e-13
    p = p / np.linalg.norm(p)
    c = np.zeros((n, n)); c[ia, ib] = p
    gA, gB = c @ c.T, c.T @ c
    J = (C @ gA @ C.T).ravel() @ s['eri'] @ (C @ gB @ C.T).ravel()
    mom = lambda M: ((M @ c @ M) * c).sum() - (gA * M).sum() * (gB * M).sum()
    return dict(E=E, W=p @ V @ p, X=D @ p**2, Uc=p @ s['Vee'] @ p - J,
                Eel=(1 + q) * (1 / s['R'] - (gA * s['uA']).sum()) - (gB * s['uB']).sum() + J,
                dT=((gA + gB) * Tm).sum() - 2 * Tm[0, 0], zz=mom(zm), xx=mom(xm), wexc=(p[1:]**2).sum())

def pert(s, q=0.0):
    V = s['V'] + q * s['VA']
    p1 = np.r_[0.0, -V[1:, 0] / D[1:]]
    resp = -(4 / np.pi) * fw @ ((V[double, 0]**2) @ (pole[ia[double]] * pole[ib[double]]))
    return dict(E1=V[0, 0], E2=V[0] @ p1, ind=V[0, ~double] @ p1[~double],
                E3=p1 @ V @ p1 - V[0, 0] * p1 @ p1, resp=resp)

print(f'monomer energy {eps[0]:.7f} Eh; block dimension {len(ia)}')
print(f'alpha1(0) {a1s:.5f} au; alpha2(0) {a2s:.4f} au')
print(f'C6 basis {C6:.5f} au; C6 Laguerre limit {C6lim:.6f} au')
print(f'C8 basis {C8:.3f} au; C10 quad-quad basis {C10:.1f} au')

R = 15.0
s = build(R); pt = pert(s); r1 = solve(s, 1.0)
assert abs(eigh(np.diag(D) + s['V'], eigvals_only=True, subset_by_index=[0, 0])[0] - r1['E']) < 5e-12
close((solve(s, 0.75)['E'] - solve(s, 0.65)['E']) / 0.1, solve(s, 0.7)['W'], 1e-5)
gl, gw = np.polynomial.legendre.leggauss(4)
integral = sum(0.5 * b * solve(s, 0.5 * (a + 1))['W'] for a, b in zip(gl, gw))
close(integral, r1['E'], 1e-7)
lams = np.linspace(-1, 1, 9)
fit = np.polyfit(lams, [solve(s, a)['W'] for a in lams], 6)[::-1]
close(fit[1], 2 * pt['E2'], 1e-5); close(fit[2], 3 * pt['E3'], 1e-3)
close(pt['E2'], -series(R, 1, 1, 1), 3e-4)
assert abs(r1['Eel']) < 2e-4 * abs(r1['W'])
close(r1['Uc'], pt['resp'], 4e-3)
assert abs(-r1['X'] / r1['W'] - 0.5) < 1e-3
close(r1['zz'], 2 * C6 / (3 * R**3), 5e-3); close(r1['xx'], -C6 / (3 * R**3), 5e-3)
print(f'--- R = {R:.0f} bohr')
print(f'C6/R^6 {C6/R**6:.5e}  C8/R^8 {C8/R**8:.4e}  C10/R^10 {C10/R**10:.3e} Eh')
print(f"E1 {pt['E1']:.2e}  E2 {pt['E2']:.5e}  E2ind {pt['ind']:.1e}  E3 {pt['E3']:.3e} Eh")
print(f'fit of W: linear {fit[1]:.5e}  quadratic {fit[2]:.3e}  cubic {fit[3]:.2e} Eh')
print('lam   W/Eh   Uc/Eh   X/Eh   E/Eh   W/lam')
for a in (0.25, 0.5, 0.75, 1.0):
    r = solve(s, a)
    close(r['W'] / a, 2 * pt['E2'], 3e-3); close(r['X'], -a**2 * pt['E2'], 4e-3)
    print(f"{a:.2f} {r['W']:.5e} {r['Uc']:.5e} {r['X']:.5e} {r['E']:.5e} {r['W']/a:.5e}")
print(f"integral of W {integral:.5e} Eh; Eel(1) {r1['Eel']:.2e} Eh; -X/W {-r1['X']/r1['W']:.5f}")
print(f"lam=1 in cm^-1: W {r1['W']*CM:.4f}  X {r1['X']*CM:.4f}  E {r1['E']*CM:.4f}")
print(f"response-integral Uc {pt['resp']:.5e} Eh")
print(f"<zz> {r1['zz']:.5e} vs 2C6/3R^3 {2*C6/(3*R**3):.5e} bohr^2")
print(f"<xx> {r1['xx']:.5e} vs -C6/3R^3 {-C6/(3*R**3):.5e} bohr^2")
print(f"excited weight {r1['wexc']:.4e}; X/weight {r1['X']/r1['wexc']:.4f} Eh")

# extra charge q on B acting on A only; slopes from the part odd in lam
q, a = 1.0, 0.05
rp, rm, pq = solve(s, a, q), solve(s, -a, q), pert(s, q)
slope = {k: (rp[k] - rm[k]) / (2 * a) for k in ('W', 'Uc', 'Eel')}
ind = -q**2 * (a1s / (2 * R**4) + a2s / (2 * R**6))
close(slope['Uc'], pt['resp'], 1e-3); close(slope['Eel'], 2 * ind, 3e-4)
close(slope['W'], 2 * ind + pt['resp'], 3e-4); close(pq['ind'], ind, 3e-4)
print(f"charge q={q:.0f}: E2ind formula {ind:.5e} Eh")
print(f"slopes at lam=0: W {slope['W']:.5e}  Eel {slope['Eel']:.5e}  Uc {slope['Uc']:.5e} Eh")

res = {}
for Rk in (30.0, 45.0, 29.9, 30.1):
    s = build(Rk); res[Rk] = (solve(s, 1.0), pert(s))
(r3, p3), (r4, p4) = res[30.0], res[45.0]
extrap = lambda k: (45**8 * r4[k] - 30**8 * r3[k]) / (45**2 - 30**2)
close(extrap('W'), -2 * C6, 4e-4); close(extrap('Uc'), -2 * C6, 4e-4)
close(extrap('X'), C6, 4e-4); close(extrap('E'), -C6, 4e-4)
close(r3['Uc'], p3['resp'], 2e-4); close(r3['zz'], 2 * C6 / (3 * 30**3), 3e-4)
power = np.log(p3['E3'] / p4['E3']) / np.log(1.5)
assert abs(power - 11) < 0.3
close(r3['dT'], -series(30, 5, 7, 9), 1e-2); close(r3['X'] - r3['dT'], series(30, 6, 8, 10), 1e-2)
force = -(res[30.1][0]['E'] - res[29.9][0]['E']) / 0.2
close(force, -series(30, 6, 8, 10) / 30, 5e-4); close(force, 3 * r3['W'] / 30, 1.5e-2)
print('--- lam = 1, large R (values times R^6/C6)')
for Rk, r in ((15.0, r1), (30.0, r3), (45.0, r4)):
    f = Rk**6 / C6
    print(f"R={Rk:.0f}: W {r['W']*f:.4f} Uc {r['Uc']*f:.4f} X {r['X']*f:.4f} E {r['E']*f:.4f} dT {r['dT']*f:.3f}")
print(f"R^-2 extrapolation: W {extrap('W')/C6:.4f} Uc {extrap('Uc')/C6:.4f} X {extrap('X')/C6:.4f} E {extrap('E')/C6:.4f}")
print(f"extrapolated dT {extrap('dT')/C6:.3f}; intramonomer potential {(extrap('X')-extrap('dT'))/C6:.3f}")
print(f"E3: R=30 {p3['E3']:.3e}  R=45 {p4['E3']:.3e} Eh; decay power {power:.3f}")
print(f"R^11 E3: R=30 {p3['E3']*30**11:.0f}  R=45 {p4['E3']*45**11:.0f} au")
print(f"E3/E2: R=15 {pt['E3']/pt['E2']:.2e}  R=30 {p3['E3']/p3['E2']:.2e}")
print(f"R=30: dT {r3['dT']:.4e}  virial series {-series(30,5,7,9):.4e} Eh")
print(f"R=30 force {force:.4e}  3W/R {3*r3['W']/30:.4e}  -6C6/R^7 {-6*C6/30**7:.4e} Eh/bohr")
print(f'1 Eh = {CM:.2f} cm^-1')
print('tests ok')
```

Printed output:

```
monomer energy -0.4999922 Eh; block dimension 987
alpha1(0) 4.50012 au; alpha2(0) 14.9941 au
C6 basis 6.49946 au; C6 Laguerre limit 6.499027 au
C8 basis 124.346 au; C10 quad-quad basis 1134.1 au
--- R = 15 bohr
C6/R^6 5.70597e-07  C8/R^8 4.8518e-08  C10/R^10 1.967e-09 Eh
E1 -3.74e-12  E2 -6.21080e-07  E2ind -1.5e-16  E3 5.004e-10 Eh
fit of W: linear -1.24216e-06  quadratic 1.501e-09  cubic -8.72e-11 Eh
lam   W/Eh   Uc/Eh   X/Eh   E/Eh   W/lam
0.25 -3.10451e-07 -3.10448e-07 3.88021e-08 -3.88107e-08 -1.24181e-06
0.50 -6.20719e-07 -6.20716e-07 1.55149e-07 -1.55211e-07 -1.24144e-06
0.75 -9.30816e-07 -9.30812e-07 3.48956e-07 -3.49156e-07 -1.24109e-06
1.00 -1.24075e-06 -1.24075e-06 6.20144e-07 -6.20605e-07 -1.24075e-06
integral of W -6.20605e-07 Eh; Eel(1) -3.74e-12 Eh; -X/W 0.49981
lam=1 in cm^-1: W -0.2723  X 0.1361  E -0.1362
response-integral Uc -1.24216e-06 Eh
<zz> 1.28289e-03 vs 2C6/3R^3 1.28384e-03 bohr^2
<xx> -6.41777e-04 vs -C6/3R^3 -6.41922e-04 bohr^2
excited weight 6.9708e-07; X/weight 0.8896 Eh
charge q=1: E2ind formula -4.51038e-05 Eh
slopes at lam=0: W -9.14501e-05  Eel -9.02079e-05  Uc -1.24217e-06 Eh
--- lam = 1, large R (values times R^6/C6)
R=15: W -2.1745 Uc -2.1745 X 1.0868 E -1.0876 dT -5.618
R=30: W -2.0429 Uc -2.0429 X 1.0214 E -1.0215 dT -5.150
R=45: W -2.0190 Uc -2.0190 X 1.0095 E -1.0095 dT -5.066
R^-2 extrapolation: W -1.9998 Uc -1.9998 X 0.9999 E -0.9999
extrapolated dT -4.999; intramonomer potential 5.999
E3: R=30 2.068e-13  R=45 2.321e-15 Eh; decay power 11.073
R^11 E3: R=30 3663  R=45 3556 au
E3/E2: R=15 -8.06e-04  R=30 -2.27e-05
R=30: dT -4.5918e-08  virial series -4.5922e-08 Eh
R=30 force -1.8344e-09  3W/R -1.8213e-09  -6C6/R^7 -1.7831e-09 Eh/bohr
1 Eh = 219474.63 cm^-1
tests ok
```
